# Mobility Error from Zero-Drain-Bias Charge at Finite Drain Bias

## Question

A long n-channel silicon test transistor has width $W=10$ µm, length $L=10$ µm and a 5 nm SiO$_2$ gate oxide, with capacitance per area $C_{ox}=0.6906$ µF/cm². Its true electron mobility is $\mu=300$ cm²/Vs. The source is grounded, the drain bias is $V_{DS}=50$ mV and the overdrive is $V_{ov}=0.5$ V.

The inversion charge per area $Q_0$ is measured with source and drain at the same potential. The drain current $I$ is measured at 50 mV. The mobility is then extracted from

$$\mu_{ext}=\frac{I\,L}{W\,Q_0\,V_{DS}} .$$

Take $Q$ as a positive magnitude and $I$ as positive from drain to source.

**(a)** For constant mobility and any charge law $Q(V)$, express $\mu_{ext}/\mu$ through the charge along the channel.

**(b)** Take $Q(V)=C_{ox}(V_{ov}-V)$. Show that $\mu_{ext}$ is about 5 percent low, and find the current.

**(c)** How can the error be removed or reduced?

**(d)** What mobility results if $I/V_{DS}$ is replaced by the differential conductance $dI/dV_{DS}$ at 50 mV?

**(e)** In a bulk transistor the depletion charge grows towards the drain. How does this change the error? Use an acceptor density of $3\times10^{16}$ cm⁻³, for which the depletion capacitance is $C_d=0.0568$ µF/cm².

**(f)** When does the result of (b) fail, and how large are the effects it neglects in this device?

## Model answers

### (a) The charge that carries the current

Let $x$ run from source to drain, and let $V(x)$ be the electron quasi-Fermi potential measured from the source, so that $V(0)=0$ and $V(L)=V_{DS}$. For Boltzmann electrons, $n\propto e^{(\psi-V)/v_t}$, where $\psi$ is the electrostatic potential and $v_t=k_BT/q$. With the Einstein relation $D=\mu v_t$, drift and diffusion add to

$$J_x=-q\mu n\frac{d\psi}{dx}+q\mu v_t\frac{dn}{dx}
=-q\mu n\frac{d\psi}{dx}+q\mu n\left(\frac{d\psi}{dx}-\frac{dV}{dx}\right)
=-q\mu n\frac{dV}{dx}.$$

The minus sign says that current flows from drain to source. In a long channel $V$ hardly varies with depth, so integrating over depth and width gives

$$I=W\mu\,Q(V)\frac{dV}{dx}.$$

In steady state, with no gate leakage, $I$ is the same at every $x$. Integration from $0$ to $L$ therefore gives

$$I\,L=W\mu\int_0^{V_{DS}}Q(V)\,dV .$$

Inserting this in the definition of $\mu_{ext}$ cancels $W$ and $L$:

$$\frac{\mu_{ext}}{\mu}=\frac{1}{Q_0}\,\frac{1}{V_{DS}}\int_0^{V_{DS}}Q(V)\,dV=\frac{Q_{av}}{Q_0}.$$

Here $Q_{av}$ is the charge averaged over channel potential. At the source $V=0$, so the charge there equals $Q_0$. Towards the drain the gate holds less charge. The extraction credits the whole channel with the source charge, and the missing carriers are misread as low mobility.

### (b) The linear charge law

The average of the linear law is

$$Q_{av}=\frac{C_{ox}}{V_{DS}}\int_0^{V_{DS}}(V_{ov}-V)\,dV
=\frac{C_{ox}}{V_{DS}}\left(V_{ov}V_{DS}-\frac{V_{DS}^2}{2}\right)
=C_{ox}\left(V_{ov}-\frac{V_{DS}}{2}\right).$$

Since $Q_0=C_{ox}V_{ov}$,

$$\frac{\mu_{ext}}{\mu}=1-\frac{V_{DS}}{2V_{ov}}
=1-\frac{0.050}{2\times0.5}=0.95 .$$

The extracted value is 5 percent below the true mobility. The drain end has lost $V_{DS}/V_{ov}=10$ percent of its charge and the source end none; the factor 2 comes from averaging between them.

In numbers,

$$Q_0=0.6906\times0.5=0.3453\ \text{µC/cm}^2,\qquad
Q_{av}=0.6906\times0.475=0.3280\ \text{µC/cm}^2 .$$

With $W/L=1$ the current is

$$I=\mu Q_{av}V_{DS}=300\times0.3280\times10^{-6}\times0.050=4.92\times10^{-6}\ \text{A}=4.92\ \text{µA}.$$

The extraction then returns

$$\mu_{ext}=\frac{4.921\times10^{-6}}{0.3453\times10^{-6}\times0.050}=285\ \text{cm}^2/\text{Vs}.$$

The current can also be found without the integrated formula, by solving $dV/dx=I/(W\mu Q)$ numerically from the source and adjusting $I$ until $V(L)=50$ mV. This gives the same 4.921 µA.

### (c) Removing or reducing the error

The direct cure is to divide by $Q_{av}$. For a linear law this equals the mean of the two end charges:

$$\frac{Q(0)+Q(V_{DS})}{2}=\frac{0.3453+0.3108}{2}=0.3280\ \text{µC/cm}^2,$$

and the extraction returns 300 cm²/Vs. Under the law of (b), $Q_{av}$ is also the zero-drain-bias charge at a gate voltage lower by $V_{DS}/2$, here 25 mV, so it can be read from the measured charge curve. In a bulk transistor the shift is $mV_{DS}/2$, with the body factor $m$ of part (e); for this device the plain 25 mV shift would leave the mobility about 0.4 percent low.

A value already extracted with $Q_0$ can be multiplied by $1/0.95=1.0526$. Multiplying by 1.05 would leave it slightly low, because the 5 percent is relative to the true mobility, not to the extracted one.

The error can also be reduced by lowering the drain bias. For a relative error $\epsilon$ the condition is $V_{DS}=2\epsilon V_{ov}$, so 1 percent requires $2\times0.01\times0.5$ V $=10$ mV. There is a price: an unnoticed voltage offset $\delta$ changes the current by a fraction of about $\delta/V_{DS}$. An offset of 0.1 mV matters by 0.2 percent at 50 mV, but by 1 percent at 10 mV.

### (d) Differential conductance

Differentiating the integral in (a) with respect to its upper limit gives

$$\frac{dI}{dV_{DS}}=\frac{W}{L}\mu\,Q(V_{DS}).$$

The differential conductance samples the charge at the drain end. Dividing by $Q_0W/L$ yields

$$\mu_{diff}=\mu\frac{Q(V_{DS})}{Q_0}=\mu\left(1-\frac{V_{DS}}{V_{ov}}\right)=300\times0.90=270\ \text{cm}^2/\text{Vs}.$$

This is 10 percent low, twice the error of (b). As $V_{DS}\to0$ both methods approach the true mobility.

### (e) The depletion charge

Let $V_G$ be the gate voltage above flat band. It is shared between the surface band bending $\psi_s$ and the oxide:

$$V_G=\psi_s+\frac{Q+Q_b}{C_{ox}},$$

where $Q_b$ is the depletion charge magnitude. In strong inversion write $\psi_s=2\phi_F+V+h(Q)$, where $\phi_F$ is the bulk Fermi potential and $h$ is the slowly varying extra bending needed to hold the charge $Q$. Approximate the depletion charge by its value at bending $2\phi_F+V$:

$$Q_b=\sqrt{2\varepsilon_s qN_A(2\phi_F+V)},\qquad
C_d=\frac{dQ_b}{dV}=\sqrt{\frac{\varepsilon_s qN_A}{2(2\phi_F+V)}} .$$

Here $\varepsilon_s$ is the silicon permittivity and $N_A$ the acceptor density. The quoted $C_d$ is the value at $V=0$.

Differentiate the gate equation with respect to $V$ at fixed $V_G$:

$$0=1+h'\frac{\partial Q}{\partial V}+\frac{1}{C_{ox}}\left(\frac{\partial Q}{\partial V}+C_d\right)
\;\Rightarrow\;
\left(h'+\frac1{C_{ox}}\right)\frac{\partial Q}{\partial V}=-\left(1+\frac{C_d}{C_{ox}}\right).$$

Differentiate it with respect to $V_G$ at fixed $V$, where $Q_b$ is constant:

$$\left(h'+\frac1{C_{ox}}\right)\frac{\partial Q}{\partial V_G}=1 .$$

Dividing the two results removes $h'$:

$$\frac{\partial Q}{\partial V}=-m\frac{\partial Q}{\partial V_G},\qquad m=1+\frac{C_d}{C_{ox}} .$$

To first order in $V_{DS}$, $Q_{av}=Q_0+\tfrac12V_{DS}\,\partial Q/\partial V$. Now define the overdrive as $V_{ov}=Q_0/(\partial Q_0/\partial V_G)$. This is the distance from the gate voltage to the point where the tangent to the measured charge curve reaches zero. Then

$$\frac{\mu_{ext}}{\mu}=1-\frac{mV_{DS}}{2V_{ov}} .$$

For this device $m=1+0.0568/0.6906=1.082$, and the error is $1.082\times5=5.41$ percent.

A numerical solution of the vertical Poisson equation with Boltzmann carriers, with the charge averaged over $V$ as in (a), gives $m=1.086$ and a shortfall of 5.41 percent, or $\mu_{ext}=283.8$ cm²/Vs. The three-digit match with the formula is partly fortuitous: $m=1.086$ alone would give 5.43 percent, and the curvature of $Q(V)$, which the first-order formula omits, removes about 0.02. In that solution the mean of the two end charges recovers the mobility to within about 0.01 percent.

The definition of overdrive matters. If the 0.5 V is counted from the gate voltage at which $\psi_s=2\phi_F$, the Poisson solution gives a shortfall of 7.09 percent. Beyond that point $\psi_s$ continues to rise and takes up part of the 0.5 V, so less inversion charge is present and the same drain bias removes a larger fraction of it.

### (f) Limits and neglected effects

**Large drain bias.** Within the linear charge law, the result of (b) holds up to $V_{DS}=V_{ov}$, where the drain-end charge reaches zero and $\mu_{ext}/\mu=1/2$. Beyond this, the ideal long-channel current stays constant, and the ratio falls as $V_{ov}/(2V_{DS})$.

**Small overdrive.** Below threshold the linear charge law fails, but the average in (a) still applies. There the depletion charge fixes $\psi_s$, so $Q=Q_0e^{-V/v_t}$ and

$$\frac{\mu_{ext}}{\mu}=\frac{1}{V_{DS}}\int_0^{V_{DS}}e^{-V/v_t}dV=\frac{v_t}{V_{DS}}\left(1-e^{-V_{DS}/v_t}\right).$$

For $V_{DS}=2v_t$, about 52 mV at 300 K, this is $(1-e^{-2})/2=0.43$. A drain bias that costs about 5 percent at 0.5 V overdrive more than halves the extracted mobility below threshold.

**The real device.** The dimensions are rough typical values for a long silicon test transistor. The mobility of 300 cm²/Vs is an assumed round value; at this doping and gate field a good device would have roughly 500 cm²/Vs or more. A constant mobility cancels from $\mu_{ext}/\mu$, but a higher one would make the series-resistance loss estimated below larger. The doping is fairly light; heavier doping raises $C_d$ and hence the error. In a fully depleted thin film the depletion charge is nearly fixed, and $m$ is close to 1 if coupling to the back electrode is weak.

Constant mobility is itself an approximation. Suppose mobility varies as the $-0.3$ power of the effective field $(Q_b+Q/2)/\varepsilon_s$, a rough model. At the same gate voltage the Poisson shortfall changes from 5.41 to 4.59 percent, relative to the source-end mobility. Towards the drain the fall in $Q/2$ outweighs the rise in $Q_b$, so the field drops and the local mobility rises, partly offsetting the lost charge.

Series resistance acts the other way. An assumed total of 100 Ω beside a channel of 10,161 Ω takes $100/10261=0.97$ percent of the drain bias, and lowers the extracted mobility by about that fraction. For velocity saturation, $\mu V_{DS}/(Lv_{sat})$ with $v_{sat}=10^7$ cm/s gives an upper estimate of 0.15 percent. It assumes a mobility reduction linear in the field along the channel; for electrons the reduction is usually taken to start with the square of that field, which makes the loss far smaller.

Other changes are small. With the overdrive reset to 0.5 V, moving the electrons 1 nm away from the oxide gives a shortfall of 5.44 percent, and operation at 400 K gives 5.46 percent (5.47 if the temperature dependence of the gap is included in the intrinsic density). The total electron density is 0.48 of the lowest-subband states within $k_BT$, and higher subbands hold part of it, so Boltzmann statistics are approximate but not badly so. In the derivation of (e) a change of statistics alters $h(Q)$, which cancels from $m$; the remaining effect is small: Fermi–Dirac statistics raise the shortfall by less than 0.01 point, and subband quantisation by about 0.03 to 0.04 point. The oxide field of 1.18 MV/cm is well below the roughly 10 MV/cm at which good SiO$_2$ breaks down, and the direct tunnelling current is negligible beside the drain current. A rough estimate gives about $10^{-23}$ A; it moves by several decades with the oxide mass and band model assumed, but stays below about $10^{-16}$ A for masses of 0.3 to 0.6 free-electron masses.

The 5 percent is therefore the charge-averaging error of the ideal device. It should not be used as a correction for the total error of a real measurement. The numerical output lists the shortfall at other drain biases.

## Computed results

```
Width and length: 10 um each; oxide: 5 nm
Acceptor density: 3.0e+16 cm^-3; temperature: 300 K
Intrinsic density used: 1.0e+10 cm^-3
True mobility: 300 cm2/Vs
Overdrive: 0.50 V; drain bias: 50 mV
Oxide capacitance: 0.6906 uF/cm2
IDEAL LINEAR CHARGE, m = 1
Source charge Q0: 0.3453 uC/cm2
Drain-end charge: 0.3108 uC/cm2
Average charge: 0.3280 uC/cm2
Drain current: 4.921 uA
Extracted mobility with Q0: 285.00 cm2/Vs
Shortfall: 5.000 percent
Mobility with average charge: 300.00 cm2/Vs
Correction factor mu/mu_ext: 1.0526
Mobility from dI/dVDS with Q0: 270.00 cm2/Vs
SHORTFALL AGAINST DRAIN BIAS (ideal; Poisson), percent
  10 mV: 1.00; 1.09
  20 mV: 2.00; 2.17
  50 mV: 5.00; 5.41
  100 mV: 10.00; 10.78
POISSON MODEL OF THE BULK TRANSISTOR
Gate voltage above flat band: 1.528 V
Twice the Fermi potential: 0.771 V
Surface band bending: 0.937 V
Source inversion charge: 0.3156 uC/cm2
Depletion capacitance: 0.0568 uF/cm2
Body factor, formula: 1.082; Poisson: 1.086
Shortfall, formula: 5.41 percent
Shortfall, Poisson: 5.41 percent
Drain current, Poisson: 4.478 uA
Extracted mobility, Poisson: 283.8 cm2/Vs
Error left after end-average cure: -0.0101 percent
Shortfall if 0.5 V is from band-bending threshold: 7.09 percent
NEGLECTED EFFECTS
Shortfall with mobility ~ field^-0.3: 4.59 percent
Shortfall with 1 nm charge displacement: 5.44 percent
Shortfall at 400 K: 5.46 percent
Series resistance assumed: 100 ohm; channel: 10161 ohm
Extra loss from series resistance: 0.97 percent
Extra loss from velocity saturation: 0.15 percent
Electron density / (lowest-subband states in kT): 0.48
Oxide field: 1.18 MV/cm; oxide voltage: 0.59 V
Gate tunnelling current, rough estimate: 2e-23 A
```
